# Nitrogen on carbon sites in SiC under the silicon nitride limit: test program

```python
"""
Result under test: with nitrogen limited by Si3N4, the formation energy of
nitrogen on a carbon site of SiC (fixed charge and Fermi level) changes by
h/4 across the SiC stability range, being lowest at the Si-rich end.
h     = minus the formation enthalpy of SiC per formula unit (eV)
H     = minus the formation enthalpy of Si3N4 per formula unit (eV)
d_si, d_c, d_n = chemical potentials relative to Si, graphite, half of N2 (eV)
Material inputs are rough typical values. Finite-temperature estimates use
Debye solids, an ideal N2 gas and a linear free energy of melting for Si.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import linprog, brentq
from scipy.special import expit

h = 0.7
H = 8.0
EV = sc.e
KB = sc.k / sc.e


def stability_range(h_sic):
    """Extreme d_si for which SiC coexists with no elemental precipitate."""
    ends = []
    for sign in (1, -1):
        r = linprog([sign, 0], A_eq=[[1, 1]], b_eq=[-h_sic],
                    bounds=[(None, 0), (None, 0)])
        assert r.success
        ends.append(r.x[0])
    return ends


def lowest_energy(d_si, h_sic, h_nitride, site="C", fixed_n=None):
    """Minimise the chemical part of the formation energy over all allowed
    potentials (d_si, d_c, d_n); returns that energy and d_n."""
    cost = [0, 1, -1] if site == "C" else [1, 0, -1]
    n_bound = (None, 0) if fixed_n is None else (fixed_n, fixed_n)
    r = linprog(cost, A_ub=[[3, 0, 4]], b_ub=[-h_nitride],
                A_eq=[[1, 1, 0], [1, 0, 0]], b_eq=[-h_sic, d_si],
                bounds=[(None, None), (None, None), n_bound])
    assert r.success
    return r.fun, r.x[2]


def change_c_rich_minus_si_rich(h_sic, h_nitride, site="C", fixed_n=None):
    c_rich, si_rich = stability_range(h_sic)
    return (lowest_energy(c_rich, h_sic, h_nitride, site, fixed_n)[0]
            - lowest_energy(si_rich, h_sic, h_nitride, site, fixed_n)[0])


# ---- Linear programme against the quarter law -----------------------------
c_end, si_end = stability_range(h)
grid = np.linspace(c_end, si_end, 9)
scan = np.array([lowest_energy(x, h, H) for x in grid])
slopes = np.diff(scan[:, 0]) / np.diff(grid)
change = scan[0, 0] - scan[-1, 0]
assert np.allclose(slopes, -0.25, atol=1e-6)
assert abs(change - h / 4) < 1e-7
assert np.all(scan[:, 1] < 0)       # the nitride, not N2, is the limit
change_si_site = change_c_rich_minus_si_rich(h, H, site="Si")
assert abs(change_si_site + 7 * h / 4) < 1e-7
change_fixed_n = change_c_rich_minus_si_rich(h, H, fixed_n=-3.0)
assert abs(change_fixed_n - h) < 1e-7

# ---- Balanced reactions with arbitrary total energies ---------------------
rng = np.random.default_rng(4)
e_si, e_c, e_n, e_host, e_defect = rng.uniform(-20, -5, 5)
e_sic = e_si + e_c - h
e_nitride = 3 * e_si + 4 * e_n - H
added_atoms = np.array([0, -1, 1])  # Si, C, N: defect minus host
si_set = np.array([[1, 1, 3], [0, 1, 0], [0, 0, 4]])  # Si, SiC, Si3N4
c_set = np.array([[0, 1, 3], [1, 1, 0], [0, 0, 4]])   # C, SiC, Si3N4
used_si = np.linalg.solve(si_set, added_atoms)
used_c = np.linalg.solve(c_set, added_atoms)
ef_si = e_defect - e_host - used_si @ [e_si, e_sic, e_nitride]
ef_c = e_defect - e_host - used_c @ [e_c, e_sic, e_nitride]
assert np.allclose(used_si, [0.25, -1, 0.25])
assert np.allclose(used_c, [-0.25, -0.75, 0.25])
assert abs((ef_c - ef_si) - change) < 1e-7


# ---- General law when N2 can also be the limit ----------------------------
def general_change(h_sic, h_nitride):
    return h_sic - np.clip(h_nitride, 0, 3 * h_sic) / 4


for trial in (-1.0, 0.4, 1.2, 2.0, 2.1, 5.0):
    assert abs(change_c_rich_minus_si_rich(h, trial)
               - general_change(h, trial)) < 1e-7

# ---- Finite temperature ---------------------------------------------------
T = 1900.0
kT = KB * T
theta = {"Si": 640.0, "C": 1700.0, "SiC": 1200.0, "Si3N4": 1100.0}
melt_T, melt_heat = 1700.0, 0.5


def debye_free_energy(name):
    """Thermal free energy per atom, zero-point energy excluded (eV)."""
    x = theta[name] / T
    integral = quad(lambda t: t * t * np.log(-np.expm1(-t)), 0, x)[0]
    return 9 * kT * integral / x**3


f_si = debye_free_energy("Si") + min(0, melt_heat * (1 - T / melt_T))
h_T = h - 2 * debye_free_energy("SiC") + f_si + debye_free_energy("C")
assert h_T > 0

bond_A, vib_eV = 1.1, 0.29
mass = 28 * sc.atomic_mass
inertia = (mass / 4) * (bond_A * 1e-10)**2
rot_B = sc.hbar**2 / (2 * inertia) / EV
z_rot = kT / (2 * rot_B)
J = np.arange(0, 400)
z_sum = np.sum((2 * J + 1) * np.exp(-rot_B * J * (J + 1) / kT)) / 2
assert abs(z_rot / z_sum - 1) < 2e-3


def mu_n2(p_torr):
    """Ideal-gas potential relative to ground-state N2 molecules (eV)."""
    wavelength = sc.h / np.sqrt(2 * np.pi * mass * sc.k * T)
    z_trans = sc.k * T / (p_torr * sc.torr * wavelength**3)
    return -kT * (np.log(z_trans * z_rot)
                  - np.log(-np.expm1(-vib_eV / kT)))


def nitride_drive(p_torr):
    """Minus the free energy of 3 Si + 2 N2 -> Si3N4 (eV)."""
    return (H - 7 * debye_free_energy("Si3N4") + 3 * f_si
            + 2 * mu_n2(p_torr))


def threshold_pressure(d_si):
    """N2 pressure at which Si3N4 coexists with SiC at this d_si (Torr)."""
    return np.exp(brentq(lambda lp: nitride_drive(np.exp(lp)) + 3 * d_si,
                         -60, 60))


p_si = threshold_pressure(0.0)
p_c = threshold_pressure(-h_T)
assert abs(np.log(p_c / p_si) - 1.5 * h_T / kT) < 1e-6
p_mid = np.sqrt(p_si * p_c)
p_low = 1.0
gas_changes = []
for p in (p_low, p_mid, 2 * p_c):
    lp_change = change_c_rich_minus_si_rich(h_T, nitride_drive(p))
    assert abs(lp_change - general_change(h_T, nitride_drive(p))) < 1e-6
    gas_changes.append(lp_change)
assert abs(gas_changes[2] - h_T / 4) < 1e-6
enthalpy_error = 0.5
pressure_factor = np.exp(enthalpy_error / (2 * kT))

# ---- Fermi level set by charge neutrality ---------------------------------
m_e, m_h, gap = 0.8, 1.2, 2.6
dos_unit = 2 * (2 * np.pi * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6
Nc, Nv = dos_unit * m_e**1.5, dos_unit * m_h**1.5


def electrons(eta):
    """Fermi-Dirac electron density; eta = (E_F - E_c)/kT (cm^-3)."""
    top = np.sqrt(max(eta, 0) + 50)
    val = quad(lambda u: 2 * u * u * expit(eta - u * u), 0, top,
               epsabs=0, epsrel=1e-10, limit=200)[0]
    return Nc * 2 / np.sqrt(np.pi) * val


def neutral_change(donors_si_rich, shift, band_gap):
    """Change of formation energy at the self-consistent Fermi level when
    the fixed-Fermi-level energy rises by shift. Returns it, both Fermi
    levels relative to the conduction band, and the C-rich density."""
    def holes(eta):
        return Nv * np.exp(-eta - band_gap / kT)
    eta1 = brentq(lambda x: np.log(electrons(x))
                  - np.log(holes(x) + donors_si_rich), -40, 20)
    scale = donors_si_rich * np.exp(eta1 - shift / kT)
    eta2 = brentq(lambda x: np.log(electrons(x))
                  - np.log(holes(x) + scale * np.exp(-x)), -40, 20)
    donors2 = scale * np.exp(-eta2)
    return (kT * np.log(donors_si_rich / donors2), eta1 * kT, eta2 * kT,
            donors2)


shift_T = h_T / 4
assert abs(neutral_change(1e17, shift_T, 12.0)[0] / shift_T - 0.5) < 0.01
assert abs(neutral_change(1e13, shift_T, gap)[0] / shift_T - 1) < 0.01
n_si_rich = 1e20
self_change, ef1, ef2, n_c_rich = neutral_change(n_si_rich, shift_T, gap)
assert 0 < self_change < 0.5 * shift_T
n_i = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
lattice_A = 4.36                     # cubic cell with four carbon sites
site_density = 4 / (lattice_A * 1e-8)**3
eps_r, m_valley = 10.0, 0.4
bohr_cm = sc.physical_constants["Bohr radius"][0] * 100
mott = (0.25 * m_valley / (eps_r * bohr_cm))**3
assert n_c_rich > mott

# ---- Printed values -------------------------------------------------------
print(f"SiC formation enthalpy, rough input: {-h:.2f} eV")
print(f"Si3N4 formation enthalpy, rough input: {-H:.2f} eV")
print(f"d_si range: {c_end:.3f} to {si_end:.3f} eV")
print(f"d_n at C-rich end: {scan[0, 1]:.3f} eV")
print(f"d_n at Si-rich end: {scan[-1, 1]:.3f} eV")
print(f"slope of formation energy with d_si: {slopes.mean():.4f}")
print(f"N_C change, C-rich minus Si-rich: {change:.4f} eV")
print(f"same from balanced reactions: {ef_c - ef_si:.4f} eV")
print(f"N_C change at fixed d_n: {change_fixed_n:.4f} eV")
print(f"N_Si change, nitride limit: {change_si_site:.4f} eV")
print(f"nitride enthalpy needed, 3h: {3 * h:.2f} eV")
print(f"temperature: {T:.0f} K; kT: {kT:.4f} eV")
for name, value in theta.items():
    print(f"Debye temperature {name}, rough: {value:.0f} K")
print(f"Si melting, rough: {melt_T:.0f} K, {melt_heat:.1f} eV")
print(f"N2 bond, rough: {bond_A:.1f} angstrom")
print(f"N2 vibration quantum, rough: {vib_eV:.2f} eV")
print(f"SiC formation free energy at T: {-h_T:.3f} eV")
print(f"quarter-law change at T: {shift_T:.4f} eV")
print(f"density ratio at fixed E_F: {np.exp(shift_T / kT):.2f}")
print(f"N2 pressure for nitride, Si-rich: {p_si:.2g} Torr")
print(f"N2 pressure for nitride, C-rich: {p_c:.2g} Torr")
print(f"pressure factor for {enthalpy_error} eV error: {pressure_factor:.1f}")
print(f"N_C change at {p_low:.0f} Torr N2: {gas_changes[0]:.3f} eV")
print(f"N_C change at {p_mid:.2g} Torr N2: {gas_changes[1]:.3f} eV")
print(f"electron, hole DOS masses, rough: {m_e}, {m_h} m_e")
print(f"band gap at T, rough: {gap:.1f} eV")
print(f"conduction-band density Nc: {Nc:.2e} cm^-3")
print(f"intrinsic density: {n_i:.1e} cm^-3")
print(f"N density Si-rich, rough input: {n_si_rich:.1e} cm^-3")
print(f"N density C-rich, neutrality: {n_c_rich:.2e} cm^-3")
print(f"E_F - E_c, Si-rich: {ef1:.3f} eV")
print(f"E_F - E_c, C-rich: {ef2:.3f} eV")
print(f"N_C change with neutrality: {self_change:.4f} eV")
print(f"ratio to fixed-E_F change: {self_change / shift_T:.3f}")
print(f"lattice constant, rough: {lattice_A:.2f} angstrom")
print(f"fraction of C sites filled: {n_si_rich / site_density:.2e}")
print(f"permittivity, valley mass, rough: {eps_r:.0f}, {m_valley} m_e")
print(f"Mott density estimate: {mott:.1e} cm^-3")
print("checks complete")
```

Output:

```
SiC formation enthalpy, rough input: -0.70 eV
Si3N4 formation enthalpy, rough input: -8.00 eV
d_si range: -0.700 to 0.000 eV
d_n at C-rich end: -1.475 eV
d_n at Si-rich end: -2.000 eV
slope of formation energy with d_si: -0.2500
N_C change, C-rich minus Si-rich: 0.1750 eV
same from balanced reactions: 0.1750 eV
N_C change at fixed d_n: 0.7000 eV
N_Si change, nitride limit: -1.2250 eV
nitride enthalpy needed, 3h: 2.10 eV
temperature: 1900 K; kT: 0.1637 eV
Debye temperature Si, rough: 640 K
Debye temperature C, rough: 1700 K
Debye temperature SiC, rough: 1200 K
Debye temperature Si3N4, rough: 1100 K
Si melting, rough: 1700 K, 0.5 eV
N2 bond, rough: 1.1 angstrom
N2 vibration quantum, rough: 0.29 eV
SiC formation free energy at T: -0.511 eV
quarter-law change at T: 0.1277 eV
density ratio at fixed E_F: 2.18
N2 pressure for nitride, Si-rich: 87 Torr
N2 pressure for nitride, C-rich: 9.3e+03 Torr
pressure factor for 0.5 eV error: 4.6
N_C change at 1 Torr N2: 0.511 eV
N_C change at 9e+02 Torr N2: 0.319 eV
electron, hole DOS masses, rough: 0.8, 1.2 m_e
band gap at T, rough: 2.6 eV
conduction-band density Nc: 2.86e+20 cm^-3
intrinsic density: 1.4e+17 cm^-3
N density Si-rich, rough input: 1.0e+20 cm^-3
N density C-rich, neutrality: 6.90e+19 cm^-3
E_F - E_c, Si-rich: -0.152 eV
E_F - E_c, C-rich: -0.219 eV
N_C change with neutrality: 0.0607 eV
ratio to fixed-E_F change: 0.476
lattice constant, rough: 4.36 angstrom
fraction of C sites filled: 2.07e-03
permittivity, valley mass, rough: 10, 0.4 m_e
Mott density estimate: 6.7e+18 cm^-3
checks complete
```
